# Thermal diffusion of a permalloy domain wall with bounded tilt: test program

```python
"""
Thermal diffusion of one magnetic domain wall in a pinning-free strip.
Result under test: D = kT*gamma*Delta/(2*alpha*M*A) when the wall tilt is bounded.
  D      diffusion coefficient, <(q(t)-q(0))^2> -> 2 D t, q = wall position
  gamma  gyromagnetic ratio (rad/(s T)), alpha = Gilbert damping
  Delta  width parameter, profile m_x = -tanh((x-q)/Delta)
  M      saturation magnetization, A = cross-section of the strip
  S      2*M*A/gamma, couples position and tilt
  U0     barrier of the tilt energy U0*sin(tilt)^2
Reduced units of the spatial simulations: length Delta, field 2K/M, time
M/(2 K gamma), energy 2 K A Delta, K = easy-axis anisotropy; there S = 2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import i0e


def mean_square_displacement(t, diffusion, tau, alpha):
    return 2 * diffusion * (t - tau * (1 - np.exp(-t / tau)) / (1 + alpha**2))


def turn_factor(barrier):
    """1/I0(barrier/2)^2, barrier in units of kT."""
    return np.exp(-barrier) / i0e(barrier / 2)**2


def cross(a, b):
    out = np.empty_like(a)
    out[0] = a[1] * b[2] - a[2] * b[1]
    out[1] = a[2] * b[0] - a[0] * b[2]
    out[2] = a[0] * b[1] - a[1] * b[0]
    return out


def simulate(cells, dx, dt, steps, every, alpha, hard, field, temp, start, rng):
    """Spatially resolved magnetization dynamics, one wall per entry of hard.
    Returns wall positions and tilts, sampled once per 'every' steps."""
    x = (np.arange(cells) - (cells - 1) / 2) * dx
    m = np.zeros((3, cells, len(hard)))
    m[0] = -np.tanh(x - start)[:, None]
    m[1] = 1 / np.cosh(x - start)[:, None]
    noise_size = np.sqrt(2 * alpha * temp / (dx * dt))

    def rate(m, noise):
        slope = (m[:, 1:] - m[:, :-1]) / dx**2
        h = np.zeros_like(m)
        h[:, :-1] += slope
        h[:, 1:] -= slope
        h[0] += m[0] + field
        h[2] -= hard * m[2]
        h += noise
        torque = cross(m, h)
        return -(torque + alpha * cross(m, torque)) / (1 + alpha**2)

    positions, tilts = [], []
    noise = 0.0
    for step in range(1, steps + 1):
        if temp > 0:
            noise = noise_size * rng.standard_normal(m.shape)
        first = rate(m, noise)
        second = rate(m + dt * first, noise)
        m = m + 0.5 * dt * (first + second)
        m /= np.sqrt((m * m).sum(axis=0))
        if step % every == 0:
            positions.append(0.5 * dx * m[0].sum(axis=0))
            tilts.append((m[1] * m[2]).sum(axis=0) / (m[1]**2).sum(axis=0))
    return np.array(positions), np.array(tilts)


rng = np.random.default_rng(12345)

# Test 1: velocity in a field, tilt held by a hard axis or free to turn
a_drive, b_drive = 0.1, 0.01
pos, _ = simulate(96, 0.25, 0.01, 8000, 1000, a_drive,
                  np.array([2.5, 0.0]), b_drive, 0.0, -5.0, rng)
speed = (pos[7] - pos[4]) / 30.0
ratio_held = speed[0] / (b_drive / a_drive)
ratio_free = speed[1] / (b_drive * a_drive / (1 + a_drive**2))
assert abs(ratio_held - 1) < 0.01      # lattice and width change: below 1 %
assert abs(ratio_free - 1) < 0.02

# Test 2: thermal motion with no field, 200 held walls and 80 free ones
a_th, hard_th, temp_th = 0.3, 2.5, 0.002
hard_values = np.concatenate([np.full(200, hard_th), np.zeros(80)])
pos, tilt = simulate(40, 0.5, 0.04, 4250, 25, a_th, hard_values,
                     0.0, temp_th, 0.0, rng)
pos, tilt = pos[10:], tilt[10:]        # drop the warm-up


def measured(lag, walls):
    return np.mean((pos[lag:, walls] - pos[:-lag, walls])**2)


held, free = slice(0, 200), slice(200, 280)
D_th = temp_th / (2 * a_th)
tau_th = (1 + a_th**2) / (a_th * hard_th)
ratio_long = measured(20, held) / mean_square_displacement(20, D_th, tau_th, a_th)
ratio_short = measured(1, held) / mean_square_displacement(1, D_th, tau_th, a_th)
ratio_turning = measured(1, free) / (2 * D_th * a_th**2 / (1 + a_th**2))
ratio_tilt = np.mean(tilt[:, held]**2) / (temp_th / (2 * hard_th))
assert abs(ratio_long - 1) < 0.12      # sampling error about 3 %, lattice about 3 %
assert abs(ratio_short - 1) < 0.08     # sampling error 1-2 %, lattice 1-2 %
assert abs(ratio_turning - 1) < 0.08
assert abs(ratio_tilt - 1) < 0.08

# Test 3: thermal turns of the tilt, Fokker-Planck generator for exp(i k q)
# Length Delta, time S*Delta/kT, energy kT; Fourier basis of even harmonics.
a_fp, k = 0.2, 1e-3
harmonic = np.arange(-60, 61, 2)
size = len(harmonic)
sine = (np.eye(size, k=-1) - np.eye(size, k=1)) / 2j   # multiplies by sin(2 tilt)
worst_turn = 0.0
for barrier in (0.5, 3.0, 12.0):
    generator = (1j * k * barrier * sine
                 - a_fp * barrier * sine @ np.diag(1j * harmonic)
                 - a_fp * np.diag(harmonic**2 + k**2)) / (1 + a_fp**2)
    slowest = np.max(np.linalg.eigvals(generator).real)
    predicted = (1 - turn_factor(barrier) / (1 + a_fp**2)) / a_fp
    worst_turn = max(worst_turn, abs(-slowest / k**2 / predicted - 1))
assert worst_turn < 1e-4

# Worked example, SI units
width, thick, Delta = 100e-9, 10e-9, 10e-9
alpha, T, M, A_ex = 0.01, 300.0, 8.0e5, 1.3e-11
gamma = const.physical_constants['electron gyromag. ratio'][0]
kT = const.k * T
A = width * thick
S = 2 * M * A / gamma
friction = alpha * S / Delta
mobility = 1 / friction
D = mobility * kT
D_free = D * alpha**2 / (1 + alpha**2)


def demag_factor(along, across):
    """Long rectangular bar magnetized uniformly along the side 'along'."""
    r = along / across
    value = quad(lambda u: (1 - u) * np.log(1 + (r / u)**2), 0, 1)[0]
    return value / (np.pi * r)


N_width, N_thick = demag_factor(width, thick), demag_factor(thick, width)
assert abs(N_width + N_thick - 1) < 1e-6

U0 = A * Delta * const.mu_0 * M**2 * (N_thick - N_width)
tau = (1 + alpha**2) * S * Delta / (2 * alpha * U0)
tilt_rms = np.sqrt(kT / (2 * U0))
b0 = U0 / kT
log_turn = (-b0 - 2 * np.log(i0e(b0 / 2))) / np.log(10)
b_percent = brentq(lambda b: turn_factor(b) / (1 + alpha**2) - 0.01, 1, 50)
Delta_shape = np.sqrt(A_ex / (0.5 * const.mu_0 * M**2 * N_width))
width_noise = np.sqrt(kT / (4 * A * A_ex / Delta))
B_stray, B_pin = 1e-6, 1e-3
v_stray = gamma * Delta * B_stray / alpha
pin_work = 2 * M * A * B_pin * Delta

print("TESTS (measured / predicted)")
print(f"field-driven speed, tilt held: {ratio_held:.4f}")
print(f"field-driven speed, tilt free: {ratio_free:.4f}")
print(f"thermal displacement squared, long lag: {ratio_long:.3f}")
print(f"thermal displacement squared, short lag: {ratio_short:.3f}")
print(f"thermal displacement squared, free tilt: {ratio_turning:.3f}")
print(f"thermal tilt variance: {ratio_tilt:.3f}")
print(f"largest relative error, turn formula: {worst_turn:.1e}")
print("INPUTS")
print(f"strip width, thickness: {width*1e9:.0f}, {thick*1e9:.0f} nm")
print(f"width parameter: {Delta*1e9:.0f} nm")
print(f"damping: {alpha}")
print(f"temperature: {T:.0f} K")
print(f"magnetization (rough): {M/1e3:.0f} kA/m")
print(f"exchange stiffness (rough): {A_ex*1e12:.0f} pJ/m")
print(f"gyromagnetic ratio: {gamma:.4e} rad/(s T)")
print("RESULTS")
print(f"cross-section A: {A:.3e} m^2")
print(f"thermal energy kT: {kT:.4e} J")
print(f"coupling S: {S:.4e} J s/m")
print(f"friction coefficient: {friction:.4e} kg/s")
print(f"mobility: {mobility:.4e} m/(N s)")
print(f"diffusion coefficient D: {D:.3e} m^2/s")
print(f"the same D: {D*1e4:.3e} cm^2/s = {D*1e9:.1f} nm^2/ns")
print(f"D if the tilt turned freely: {D_free:.3e} m^2/s")
for t, name in ((1e-9, "1 ns"), (1e-8, "10 ns"), (1e-6, "1 us"), (1e-3, "1 ms")):
    rms = np.sqrt(mean_square_displacement(t, D, tau, alpha))
    print(f"rms displacement after {name}: {rms*1e9:.4g} nm")
t_100 = brentq(lambda t: mean_square_displacement(t, D, tau, alpha) - 1e-14,
               1e-10, 1e-6)
print(f"time to reach rms 100 nm: {t_100*1e9:.2f} ns")
print("LIMITS OF THE MODEL")
print(f"demagnetizing factors, width and thickness: {N_width:.4f}, {N_thick:.4f}")
print(f"tilt barrier U0, long-bar estimate: {U0/const.e:.1f} eV = {b0:.0f} kT")
print(f"rms thermal tilt: {np.degrees(tilt_rms):.2f} degrees")
print(f"tilt relaxation time: {tau*1e9:.3f} ns")
print(f"log10 of turn factor R: {log_turn:.0f}")
print(f"barrier at which turns cost 1 % of D: {b_percent:.2f} kT")
print(f"low estimate of width parameter, ignoring magnetic charges along the strip: {Delta_shape*1e9:.1f} nm")
print(f"D with that low width parameter, so also too low: {D*Delta_shape/Delta:.3e} m^2/s")
print(f"relative thermal width fluctuation: {100*width_noise:.1f} %")
print(f"drift speed in a 1 uT stray field: {v_stray:.3f} m/s")
print(f"time when that drift equals the rms spread: {2*D/v_stray**2*1e6:.1f} us")
print(f"work against 1 mT over one width parameter: {pin_work/kT:.2f} kT")
print("all good")
```

Printed output:

```
TESTS (measured / predicted)
field-driven speed, tilt held: 0.9900
field-driven speed, tilt free: 0.9918
thermal displacement squared, long lag: 0.927
thermal displacement squared, short lag: 0.967
thermal displacement squared, free tilt: 0.975
thermal tilt variance: 1.021
largest relative error, turn formula: 1.6e-06
INPUTS
strip width, thickness: 100, 10 nm
width parameter: 10 nm
damping: 0.01
temperature: 300 K
magnetization (rough): 800 kA/m
exchange stiffness (rough): 13 pJ/m
gyromagnetic ratio: 1.7609e+11 rad/(s T)
RESULTS
cross-section A: 1.000e-15 m^2
thermal energy kT: 4.1419e-21 J
coupling S: 9.0865e-21 J s/m
friction coefficient: 9.0865e-15 kg/s
mobility: 1.1005e+14 m/(N s)
diffusion coefficient D: 4.558e-07 m^2/s
the same D: 4.558e-03 cm^2/s = 455.8 nm^2/ns
D if the tilt turned freely: 4.558e-11 m^2/s
rms displacement after 1 ns: 20.24 nm
rms displacement after 10 ns: 91.85 nm
rms displacement after 1 us: 954.5 nm
rms displacement after 1 ms: 3.019e+04 nm
time to reach rms 100 nm: 11.71 ns
LIMITS OF THE MODEL
demagnetizing factors, width and thickness: 0.1211, 0.8789
tilt barrier U0, long-bar estimate: 38.0 eV = 1472 kT
rms thermal tilt: 1.06 degrees
tilt relaxation time: 0.745 ns
log10 of turn factor R: -635
barrier at which turns cost 1 % of D: 7.72 kT
low estimate of width parameter, ignoring magnetic charges along the strip: 16.3 nm
D with that low width parameter, so also too low: 7.449e-07 m^2/s
relative thermal width fluctuation: 2.8 %
drift speed in a 1 uT stray field: 0.176 m/s
time when that drift equals the rms spread: 29.4 us
work against 1 mT over one width parameter: 3.86 kT
all good
```
